\section*{Little--Parks oscillation of $T_c$ in a thin-walled cylinder}

\subsection*{Statement}

A superconducting hollow cylinder has mid-wall radius $R$ and wall thickness $d$. It stands in a uniform magnetic field of flux density $B=\mu_0H$ along its axis. SI units are used, $e>0$ is the elementary charge, and
\begin{equation}
\Phi_0=\frac{h}{2e},\qquad \Phi=\pi R^2B,\qquad \varphi=\frac{\Phi}{\Phi_0},\qquad \delta=\frac dR .
\label{eq:defs}
\end{equation}
The flux $\Phi$ is that of the applied field through the circle of radius $R$. Let $T_{c0}$ be the transition temperature at $B=0$, and let $\xi(T)=\xi(0)/\sqrt{1-T/T_{c0}}$ be the Ginzburg--Landau coherence length for $T<T_{c0}$. Under the premises listed below, the following holds.

\textbf{(a) Oscillation.} In the limit $\delta\to0$ at fixed $\varphi$,
\begin{equation}
1-\frac{T_c(\Phi)}{T_{c0}}=\left(\frac{\xi(0)}{R}\right)^2\min_{n\in\mathbb Z}\left(n-\frac{\Phi}{\Phi_0}\right)^2 .
\label{eq:main}
\end{equation}
The period in flux is $\Phi_0$. The largest depression is $\xi(0)^2/4R^2$, reached at half-integer $\Phi/\Phi_0$.

\textbf{(b) Destruction near half-integer flux.} In the same limit, at a fixed temperature $T<T_{c0}$, the cylinder is normal in an interval of flux around each half-integer multiple of $\Phi_0$ if $\xi(T)>2R$. The width of each interval is
\begin{equation}
\Delta\Phi=\Phi_0\left(1-\frac{2R}{\xi(T)}\right).
\label{eq:window}
\end{equation}

\textbf{(c) Finite wall.} With $p=1+\delta^2/12$, and for $\delta\to0$ at fixed $\varphi$,
\begin{equation}
1-\frac{T_c}{T_{c0}}=p\left(\frac{\xi(0)}{R}\right)^2\min_{n\in\mathbb Z}\left(n-\frac{\varphi}{p}\right)^2+\frac13\left(\frac{\pi\xi(0)\,d\,B}{\Phi_0}\right)^2+\frac{\xi(0)^2}{R^2}\,O(\delta^4).
\label{eq:wall}
\end{equation}
The wall thickness adds a background parabolic in the field.

\subsection*{Premises}

\begin{enumerate}
\item The free energy relative to the normal state is the Ginzburg--Landau functional
\begin{equation}
F[\psi]=\int\left[a(T)|\psi|^2+\frac b2|\psi|^4+\frac{\hbar^2}{2m^*}|\boldsymbol\Pi\psi|^2\right]dV,
\qquad \boldsymbol\Pi=-i\nabla+\frac{2e}{\hbar}\mathbf A ,
\label{eq:gl}
\end{equation}
with pair charge $-2e$, pair mass $m^*$, $b>0$ and $a(T)=a_0(T/T_{c0}-1)$, $a_0>0$. The linear form of $a(T)$ is taken to hold at all temperatures considered.
\item The field in the wall is the applied one. The field of the supercurrents is left out.
\item The wall is homogeneous and bounded by insulators, so that $F$ has no surface term and $\psi$ is free at the surfaces.
\end{enumerate}

The coherence length at zero temperature, extrapolated from the linear law, is defined by $\hbar^2/2m^*=a_0\xi(0)^2$.

\subsection*{Proof}

\textbf{Step 1: $T_c$ from a lowest eigenvalue.} Let
\begin{equation}
\lambda=\min_{\psi\neq0}\frac{\int|\boldsymbol\Pi\psi|^2dV}{\int|\psi|^2dV}.
\label{eq:lambda}
\end{equation}
Inserting the definition of $\xi(0)$ into \eqref{eq:gl} gives
\begin{equation}
F[\psi]=a_0\int\left[\xi(0)^2|\boldsymbol\Pi\psi|^2-\left(1-\frac T{T_{c0}}\right)|\psi|^2\right]dV+\frac b2\int|\psi|^4dV .
\label{eq:fscaled}
\end{equation}
If $\xi(0)^2\lambda\ge1-T/T_{c0}$, the first integral is not negative. The second is positive for $\psi\ne0$, so $F>0$ and the normal state $\psi=0$ is the minimum.

If $\xi(0)^2\lambda<1-T/T_{c0}$, take $\psi=\epsilon\psi_0$, where $\psi_0$ attains the minimum in \eqref{eq:lambda}. The first term of $F$ is then negative and proportional to $\epsilon^2$, and the second is positive and proportional to $\epsilon^4$. For small $\epsilon$ this makes $F<0$, so the normal state is not the minimum. The boundary between the two cases is
\begin{equation}
1-\frac{T_c}{T_{c0}}=\xi(0)^2\lambda .
\label{eq:tc}
\end{equation}
If the right-hand side is 1 or more, the model has no superconducting state at any $T>0$.

\textbf{Step 2: separation of variables.} In cylindrical coordinates $(r,\theta,z)$ choose $\mathbf A=\tfrac12Br\,\hat{\boldsymbol\theta}$, whose curl is $B\hat{\mathbf z}$. Since $2e/\hbar=2\pi/\Phi_0$, the azimuthal component of $\boldsymbol\Pi$ is
\begin{equation}
\Pi_\theta=-\frac ir\frac{\partial}{\partial\theta}+\frac{\pi Br}{\Phi_0}
=-\frac ir\frac{\partial}{\partial\theta}+\frac{\varphi r}{R^2}.
\label{eq:pitheta}
\end{equation}
The order parameter is single-valued, so it has a Fourier series $\psi=\sum_nu_n(r,z)e^{-in\theta}$ with integer $n$. The minus sign in the exponent is a convention suited to the negative pair charge. Each term obeys
\begin{equation}
\Pi_\theta\left(u_ne^{-in\theta}\right)=\left(\frac{\varphi r}{R^2}-\frac nr\right)u_ne^{-in\theta}.
\label{eq:mode}
\end{equation}
Orthogonality of the exponentials then gives
\begin{equation}
\int|\boldsymbol\Pi\psi|^2dV=2\pi\sum_n\iint\left[\left|\frac{\partial u_n}{\partial r}\right|^2+\left|\frac{\partial u_n}{\partial z}\right|^2+V_n|u_n|^2\right]r\,dr\,dz,
\quad V_n=\left(\frac nr-\frac{\varphi r}{R^2}\right)^2 .
\label{eq:fourier}
\end{equation}
The $z$ term is not negative and vanishes for $u_n$ independent of $z$, which premise 3 allows. The minimum is therefore reached without $z$ dependence, whatever the height of the cylinder. Different $n$ do not mix, so $\lambda=\min_n\lambda_n$, where $\lambda_n$ is the lowest eigenvalue of
\begin{equation}
-\frac1r\left(ru'\right)'+V_nu=\lambda_nu,\qquad u'(r_1)=u'(r_2)=0,\qquad r_{1,2}=R\mp\frac d2 .
\label{eq:radial}
\end{equation}
The conditions on $u'$ are the natural boundary conditions of the minimisation. By Sturm--Liouville theory the eigenfunction of $\lambda_n$ can be taken positive. It is scaled here so that its maximum is 1.

\textbf{Step 3: the eigenvalue is the wall average of $V_n$ up to fourth order.} Write $\langle g\rangle=\int_{r_1}^{r_2}g\,r\,dr/(Rd)$, which is an average because $\int_{r_1}^{r_2}r\,dr=Rd$. Take $\delta\le1$. Multiplying \eqref{eq:radial} by $r$ and integrating removes the derivative term, so
\begin{equation}
\lambda_n=\frac{\langle V_nu\rangle}{\langle u\rangle}.
\label{eq:weighted}
\end{equation}
Since $u>0$, $\lambda_n$ lies between the smallest and the largest value of $V_n$ in the wall. Let $w$ be the difference of these two values. For fixed $n$ and $\varphi$, the function $R^2V_n$ is smooth in $r/R$ on $[\tfrac12,\tfrac32]$, which gives $w=O(\delta)/R^2$.

Integrating \eqref{eq:radial} from $r_1$ to $r$ and using $|V_n-\lambda_n|\le w$, $0<u\le1$ and $r\ge R/2$ yields
\begin{equation}
|u'(r)|=\frac1r\left|\int_{r_1}^{r}s\,(V_n-\lambda_n)\,u\,ds\right|\le\frac{wRd}{r}\le2wd .
\label{eq:slope}
\end{equation}
Hence $1-2wd^2\le u\le1$. Because $V_n-\langle V_n\rangle$ averages to zero, \eqref{eq:weighted} gives, once $2wd^2<1$,
\begin{equation}
\left|\lambda_n-\langle V_n\rangle\right|
=\left|\frac{\langle(V_n-\langle V_n\rangle)(u-1)\rangle}{\langle u\rangle}\right|
\le\frac{2w^2d^2}{1-2wd^2}=\frac{O(\delta^4)}{R^2}.
\label{eq:bound}
\end{equation}

\textbf{Step 4: the average.} Expanding the square in $V_n$ and integrating term by term,
\begin{equation}
R^2\langle V_n\rangle=\frac{n^2}{\delta}\ln\frac{2+\delta}{2-\delta}-2n\varphi+\varphi^2\left(1+\frac{\delta^2}{4}\right).
\label{eq:average}
\end{equation}
The last term uses $(r_2^4-r_1^4)/(4Rd)=(r_1^2+r_2^2)/2=R^2+d^2/4$. The logarithm has the expansion $\delta^{-1}\ln[(2+\delta)/(2-\delta)]=1+\delta^2/12+O(\delta^4)$. With \eqref{eq:bound},
\begin{equation}
R^2\lambda_n=(n-\varphi)^2+\delta^2\left(\frac{n^2}{12}+\frac{\varphi^2}{4}\right)+O(\delta^4).
\label{eq:branch}
\end{equation}

\textbf{Step 5: the minimum over $n$.} The remainder in \eqref{eq:branch} was obtained at fixed $n$. It carries over to the minimum because finitely many $n$ compete. For $\delta\le1$ the radius satisfies $R/2\le r\le3R/2$, so $R^2\lambda_0\le9\varphi^2/4$. For $n\ne0$ with $|n|>9|\varphi|/2$,
\begin{equation}
R\sqrt{V_n}\ \ge\ \frac{2|n|}{3}-\frac{3|\varphi|}{2}\ >\ \frac{3|\varphi|}{2},
\label{eq:compete}
\end{equation}
hence $\lambda_n>\lambda_0$. The minimum is thus reached among $|n|\le9|\varphi|/2$, a finite set independent of $\delta$.

Letting $\delta\to0$ in \eqref{eq:branch} gives $R^2\lambda=\min_n(n-\varphi)^2$, and \eqref{eq:tc} becomes \eqref{eq:main}. Replacing $\varphi$ by $\varphi+1$ and $n$ by $n+1$ leaves the minimum unchanged, so the period is $\Phi_0$. The distance from $\varphi$ to the nearest integer is at most $\tfrac12$, with equality at half-integers. The largest depression is therefore $\xi(0)^2/4R^2$. This proves (a).

\textbf{Step 6: the normal intervals.} By Step 1 the cylinder is normal at $T<T_{c0}$ if and only if $\xi(0)^2\lambda\ge1-T/T_{c0}$. Division by $1-T/T_{c0}$ turns this, in the limit $\delta\to0$, into
\begin{equation}
\min_n|n-\varphi|\ \ge\ \frac{R}{\xi(T)} .
\label{eq:normal}
\end{equation}
The left-hand side rises linearly from 0 at an integer to $\tfrac12$ at the next half-integer. The condition is met on an interval of nonzero width if and only if $R/\xi(T)<\tfrac12$, that is, $\xi(T)>2R$. The interval then extends from its half-integer centre by $\tfrac12-R/\xi(T)$ on each side. Doubling this and multiplying by $\Phi_0$ gives \eqref{eq:window}, which proves (b).

\textbf{Step 7: the parabolic background.} Completing the square in $n$ in \eqref{eq:branch}, with $p=1+\delta^2/12$, gives the identity
\begin{equation}
(n-\varphi)^2+\delta^2\left(\frac{n^2}{12}+\frac{\varphi^2}{4}\right)
=p\left(n-\frac{\varphi}{p}\right)^2+\varphi^2\left(1+\frac{\delta^2}{4}-\frac1p\right).
\label{eq:square}
\end{equation}
Since $1/p=1-\delta^2/12+O(\delta^4)$, the last bracket equals $\delta^2/3+O(\delta^4)$. Its contribution to \eqref{eq:tc} is
\begin{equation}
\frac{\xi(0)^2}{R^2}\,\frac{\delta^2\varphi^2}{3}
=\frac{\xi(0)^2d^2}{3R^4}\left(\frac{\pi R^2B}{\Phi_0}\right)^2
=\frac13\left(\frac{\pi\xi(0)\,d\,B}{\Phi_0}\right)^2 ,
\label{eq:background}
\end{equation}
from which $R$ has cancelled. This proves (c). $\square$

The oscillating term of \eqref{eq:wall} has the flux period $p\Phi_0$, which tends to $\Phi_0$ as $\delta\to0$. Setting $p=1$ there leaves the sum of \eqref{eq:main} and the background \eqref{eq:background}. By \eqref{eq:branch}, this changes branch $n$ of $R^2\lambda_n$ by $\delta^2(\varphi^2-n^2)/12$ at second order, which vanishes at $\varphi=n$.

\subsection*{Numerical illustration: a nitride nanoloop array}

Consider a model array of identical loops etched from a superconducting nitride wiring film, with the field normal to the film. The loops are taken as uncoupled, so each is a short cylinder to which the result applies, and the array has the $T_c$ of one loop. The mid-wall radius is $R=$ 60 nm and the wall thickness, here the line width, is $d=$ 12 nm. The coherence length $\xi(0)=$ 10 nm and the zero-field transition temperature $T_{c0}=$ 4 K are assumed parameters of the model.

\textbf{Period.} One flux quantum through the mid-wall circle corresponds to $B_1=\Phi_0/\pi R^2=$ 183 mT. The wall factor of the period is $p=$ 1.0033.

\textbf{Depth of the oscillation.} In the thin-wall limit, $T_c$ at half-integer flux lies below $T_{c0}$ by $T_{c0}\,\xi(0)^2/4R^2=$ 27.8 mK.

\textbf{Background.} At $\Phi=N\Phi_0$ with $N=1,2,3$ the branch $n=N$ is the lowest, and the second-order depression is $T_{c0}$ times \eqref{eq:background}:

\begin{center}
\begin{tabular}{ccc}
$N$ & $B$ (mT) & $T_{c0}-T_c$ (mK)\\
\hline
1 & 183 & 1.48\\
2 & 366 & 5.93\\
3 & 549 & 13.3
\end{tabular}
\end{center}

\textbf{Normal intervals.} At $T=$ 3.98 K the coherence length is $\xi(T)=$ 141 nm, which exceeds $2R=$ 120 nm. By \eqref{eq:window}, in the thin-wall limit, the loops are normal around each half-integer flux over an interval of 0.151 $\Phi_0$, or 27.7 mT of applied field.